# Magnetic susceptibility from a modulated field and the shape-dependent induced field: test program

```python
"""Magnetic susceptibility of an insulator from a field modulated at small q.

Result under test (Gaussian units, hartree atomic units, electron charge -1):
    chi = -(1/c^2) lim [S(q) - 2 S(0) + S(-q)] / q^2 ,
    S(q) = (2/V) sum |<m,k+q| exp(iq.r) p_e |o,k>|^2 / (E_o,k - E_m,k+q),
with o occupied, m empty, e a unit vector normal to q, field along q x e.
The mean induced field depends on sample shape: (8 pi/3) chi B in a sphere.

The potentials have the form V(x,y) + V(z), and q and e lie in the xy plane.
The z motion then drops out, and a 3D density is a planar density divided by a.
'chi2d' is c^2 chi per unit area of the plane; chi = chi2d / (a c^2).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import ellipk, ellipe

A_LAT = 6.0                      # lattice constant, bohr
V_AMP = 0.5                      # cosine amplitude, hartree
G_UNIT = 2 * np.pi / A_LAT
C_LIGHT = 1 / constants.fine_structure


def shift(size, d):
    """Matrix that raises a plane-wave index by d."""
    return np.eye(size, k=-d)


def mesh_1d(nk):
    k = np.arange(nk) / nk
    return np.where(k >= 0.5, k - 1, k)


class PlanarCrystal:
    """Square lattice, one doubly occupied band, plane-wave basis."""

    def __init__(self, coeffs, nmax, nk):
        size = 2 * nmax + 1
        idx = np.arange(-nmax, nmax + 1)
        self.G = np.array([(i, j) for i in idx for j in idx], float)
        half = sum(v * np.kron(shift(size, gx), shift(size, gy))
                   for (gx, gy), v in coeffs.items())
        self.vmat = half + half.conj().T
        k = mesh_1d(nk)
        self.k = np.array([(u, w) for u in k for w in k])
        self.E0, self.C0 = self.solve(self.k)
        self.density = 2 / A_LAT**2
        self.gap = self.E0[:, 1].min() - self.E0[:, 0].max()
        assert self.gap > 0

    def solve(self, k):
        kin = 0.5 * G_UNIT**2 * ((k[:, None] + self.G)**2).sum(-1)
        ham = self.vmat[None] + kin[:, :, None] * np.eye(len(self.G))
        return np.linalg.eigh(ham)

    def S(self, q, e):
        Eq, Cq = self.solve(self.k + q)
        p_e = G_UNIT * (self.k[:, None] + self.G) @ e
        amp = np.einsum('kgm,kg->km', Cq[:, :, 1:].conj(),
                        p_e * self.C0[:, :, 0])
        den = self.E0[:, :1] - Eq[:, 1:]
        return self.density * np.mean(np.sum(abs(amp)**2 / den, axis=1))

    def chi_q(self, frac, angle=0.0, use_density=False):
        """Orbital part of chi2d at finite q; frac is |q| in 2 pi/a."""
        q = frac * np.array([np.cos(angle), np.sin(angle)])
        e = np.array([-np.sin(angle), np.cos(angle)])
        zero = self.density if use_density else -2 * self.S(0 * q, e)
        return -(self.S(q, e) + self.S(-q, e) + zero) / (frac * G_UNIT)**2

    def chi_limit(self, angle=0.0):
        return (4 * self.chi_q(0.02, angle) - self.chi_q(0.04, angle)) / 3


# ---- 1. finite-q formula against a supercell in a real modulated field ----
low_sym = {(1, 0): -0.25, (0, 1): -0.35, (1, 1): -0.06 + 0.04j}
NMAX, CELLS = 4, 4


def supercell_energy(amp):
    """Energy per area with A_y/c = amp * sin(q x), q = 2 pi/(4 a)."""
    ny = 2 * NMAX + 1
    nx = CELLS * ny
    m = np.arange(nx) - nx // 2
    half = sum(v * np.kron(shift(nx, CELLS * gx), shift(ny, gy))
               for (gx, gy), v in low_sym.items())
    pot = half + half.conj().T
    a_x = amp * (shift(nx, 1) - shift(nx, -1)) / 2j
    base = np.diag(0.5 * (G_UNIT * m / CELLS)**2) + 0.5 * a_x @ a_x
    total = 0.0
    for k in mesh_1d(4):
        ky = G_UNIT * (k + np.arange(-NMAX, NMAX + 1))
        ham = (pot + np.kron(base, np.eye(ny)) + np.kron(a_x, np.diag(ky))
               + np.kron(np.eye(nx), np.diag(0.5 * ky**2)))
        total += 2 * np.linalg.eigvalsh(ham)[:CELLS].sum() / 4
    return total / (CELLS * A_LAT**2)


amp = 0.02
e_0, e_1, e_2 = [supercell_energy(s * amp) for s in (0, 1, 2)]
beta = amp * G_UNIT / CELLS                       # field amplitude / c
curv = (16 * (e_1 - e_0) - (e_2 - e_0)) / (12 * beta**2)
chi_super = -4 * curv
chi_pert = PlanarCrystal(low_sym, NMAX, 4).chi_q(0.25, use_density=True)
assert abs(chi_super / chi_pert - 1) < 1e-4

# ---- 2. chi does not depend on the direction of q in the plane ----
aniso = PlanarCrystal(low_sym, NMAX, 8)
angles = np.array([0.0, 37.0, 90.0])
chi_dir = np.array([aniso.chi_limit(np.radians(t)) for t in angles])
assert np.ptp(chi_dir) < 5e-4 * abs(chi_dir.mean())

# ---- 3. isolated wells: crystal formula against an atom in uniform B ----
DEPTH = 4.0                                       # Gaussian well, width 1 bohr
wells = {}
for gx in range(0, 9):
    for gy in range(-8, 9):
        if gx > 0 or gy > 0:
            g2 = G_UNIT**2 * (gx**2 + gy**2)
            wells[gx, gy] = (-DEPTH * 2 * np.pi / A_LAT**2
                             * np.exp(-g2 / 2))
chi_wells = PlanarCrystal(wells, 8, 2).chi_limit()
ex = 0.2 * 1.7**np.arange(10)                     # Gaussian basis exponents
ssum = ex[:, None] + ex


def atom_energy(b):
    ham = (2 * np.pi * np.outer(ex, ex) / ssum**2
           - DEPTH * np.pi / (ssum + 0.5) + b**2 / 8 * np.pi / ssum**2)
    return eigh(ham, np.pi / ssum, eigvals_only=True)[0]


b_test = 0.02
chi_atom = (-2 * 2 * (atom_energy(b_test) - atom_energy(0)) / b_test**2
            / A_LAT**2)
assert abs(chi_wells / chi_atom - 1) < 2e-3

# ---- 4. worked example: cubic cosine crystal ----
cosine = {(1, 0): -V_AMP / 2, (0, 1): -V_AMP / 2}
cubic = PlanarCrystal(cosine, NMAX, 8)
e_y = np.array([0.0, 1.0])
s_zero = cubic.S(np.zeros(2), e_y)
assert abs(cubic.density + 2 * s_zero) < 1e-5 * cubic.density
fracs = [0.2, 0.1, 0.05]
chi_table = [cubic.chi_q(f) for f in fracs]
chi2d = cubic.chi_limit()
ratio = (chi_table[1] - chi2d) / (chi_table[2] - chi2d)
assert abs(ratio - 4) < 0.3                       # error falls as q^2
coarse = PlanarCrystal(cosine, NMAX, 2)
coarse_diff = coarse.chi_q(0.02)
coarse_dens = [coarse.chi_q(f, use_density=True) for f in (0.02, 0.04)]
assert abs(coarse_dens[0] - chi2d) > 10 * abs(coarse_diff - chi2d)
growth = (coarse_dens[0] - coarse_diff) / (coarse_dens[1]
                                           - coarse.chi_q(0.04))
assert abs(growth - 4) < 0.01                     # divergence as 1/q^2


# ---- 5. finite slab in a uniform field, A_y/c = beta x ----
def bloch_1d(k):
    p = G_UNIT * (k + np.arange(-NMAX, NMAX + 1))
    n = len(p)
    ham = np.diag(p**2 / 2) - V_AMP / 2 * (shift(n, 1) + shift(n, -1))
    e, c = np.linalg.eigh(ham)
    return e, c.T @ (p * c[:, 0])


bands = [bloch_1d(k) for k in mesh_1d(16)]
low = np.array([b[0][0] for b in bands])
upp = np.array([b[0][1] for b in bands])
gap_3d = upp.min() + 2 * low.min() - 3 * low.max()
assert gap_3d > 0


def slab(ncell):
    """Energy coefficient of beta^2 and surface current / beta, per length."""
    h = A_LAT / 10
    npt = (ncell + 4) * 10
    x = (np.arange(npt) - (npt - 1) / 2) * h
    inside = abs(x) < ncell * A_LAT / 2
    wave = -V_AMP * np.cos(G_UNIT * (x + (ncell - 1) * A_LAT / 2))
    pot = np.where(inside, wave, V_AMP)
    d = np.subtract.outer(np.arange(npt), np.arange(npt))
    safe = np.where(d == 0, 1, d)
    kin = np.where(d == 0, np.pi**2 / 3, 2.0 * (-1.0)**abs(d) / safe**2)
    e_x, c = np.linalg.eigh(kin / (2 * h**2) + np.diag(pot))
    occ = c[:, :ncell]
    ramp = np.clip(x / A_LAT + 0.5, 0, 1)         # cut averaged over one cell
    x_mat = occ.T @ (x[:, None] * c)
    w_mat = occ.T @ (ramp[:, None] * c)
    x_sq = np.sum(x[:, None]**2 * occ**2)
    wx = np.sum((ramp * x)[:, None] * occ**2)
    top = e_x[ncell - 1] + low.max() + low.max()
    assert min(e_x[ncell] + 2 * low.min(),
               e_x[0] + upp.min() + low.min()) > top
    energy = current = 0.0
    for e, p in bands:
        den = (e_x[:ncell, None, None] + e[0]
               - e_x[None, :, None] - e[None, None, :])
        empty = np.ones((npt, len(e)), bool)
        empty[:ncell, 0] = False
        inv = np.where(empty, 1 / np.where(empty, den, 1.0), 0.0)
        weight = np.einsum('imj,j->im', inv, p**2)
        energy += x_sq / 2 + np.sum(x_mat**2 * weight)
        current -= wx + 2 * np.sum(w_mat * x_mat * weight)
    norm = 2 / (A_LAT * len(bands))
    return energy * norm, current * norm


(en8, _), (en9, cur9) = slab(8), slab(9)
chi_slab_energy = -2 * (en9 - en8) / A_LAT
chi_slab_current = cur9
assert abs(chi_slab_energy / chi2d - 1) < 5e-4
assert abs(chi_slab_current / chi2d - 1) < 5e-4


# ---- 6. field inside a uniformly magnetized spheroid, from current loops ----
def loop_field(polar, r=0.0, z=0.0):
    """B_z / M at (r, z); equatorial radius 1, polar semi-axis along M."""
    def integrand(t):
        rho, dz = np.sin(t), z - polar * np.cos(t)
        far, near = (rho + r)**2 + dz**2, (rho - r)**2 + dz**2
        m = 4 * rho * r / far
        val = ellipk(m) + (rho**2 - r**2 - dz**2) / near * ellipe(m)
        return 2 * val / np.sqrt(far) * polar * np.sin(t)
    mid = np.arccos(z / polar)
    return sum(quad(integrand, lo, hi, limit=200)[0]
               for lo, hi in ((0, mid), (mid, np.pi)))


sphere_c, sphere_off = loop_field(1.0), loop_field(1.0, 0.5, 0.3)
needle, plate = loop_field(100.0), loop_field(0.01)
assert abs(sphere_c - 8 * np.pi / 3) < 1e-6
assert abs(sphere_off - 8 * np.pi / 3) < 1e-6
assert abs(needle / (4 * np.pi) - 1) < 1e-3
assert abs(plate) < 0.02 * 4 * np.pi

# ---- printed results ----
to_chi = 1 / (A_LAT * C_LIGHT**2)
chi = chi2d * to_chi
B_APPLIED = 10.0
print(f"speed of light c = {C_LIGHT:.6f} a.u.")
print("TEST CRYSTAL WITHOUT INVERSION (c^2 chi per area, a.u.)")
print(f" q = 0.25 (2pi/a): supercell energy  {chi_super:.8f}")
print(f" q = 0.25 (2pi/a): perturbation sum  {chi_pert:.8f}")
for t, v in zip(angles, chi_dir):
    print(f" q -> 0, q at {t:4.0f} degrees to x:    {v:.8f}")
print("ISOLATED GAUSSIAN WELLS (c^2 chi per area, a.u.)")
print(f" depth {DEPTH:.1f} hartree, width 1 bohr, spacing {A_LAT:.1f} bohr")
print(f" small-q crystal formula {chi_wells:.7f}")
print(f" atom in uniform field   {chi_atom:.7f}")
print("CUBIC COSINE CRYSTAL")
print(f" lattice constant a = {A_LAT:.1f} bohr, amplitude {V_AMP:.1f} hartree")
print(f" 2pi/a = {G_UNIT:.6f} 1/bohr")
print(f" band gap = {gap_3d:.5f} hartree")
print(f" density n = {cubic.density / A_LAT:.8f} 1/bohr^3")
print(f" S(0)      = {s_zero / A_LAT:.8f} 1/bohr^3")
for f, v in zip(fracs, chi_table):
    print(f" q = {f:.2f} (2pi/a): chi(q) = {v * to_chi:.6e} (Gaussian)")
print(f" q -> 0:            chi    = {chi:.6e} (Gaussian)")
print(f" error ratio, q = 0.10 to q = 0.05: {ratio:.3f}")
print(f" chi in SI = {4 * np.pi * chi:.5e}")
print(f" slab, energy per added cell: chi = {chi_slab_energy * to_chi:.6e}")
print(f" slab, surface current:       chi = {chi_slab_current * to_chi:.6e}")
print("COARSE MESH, 2 k points per direction in the plane (Gaussian chi)")
print(f" second difference, q = 0.02 (2pi/a): {coarse_diff * to_chi:.4e}")
for f, v in zip((0.02, 0.04), coarse_dens):
    print(f" form with n,       q = {f:.2f} (2pi/a): {v * to_chi:.4e}")
print("SHAPE: field at centre / M, and induced field at B = "
      f"{B_APPLIED:.0f} T")
print(f" 8 pi/3 = {8 * np.pi / 3:.6f}, 4 pi = {4 * np.pi:.6f}")
for name, fac in (("sphere", sphere_c), ("needle, axis ratio 100", needle),
                  ("plate, axis ratio 0.01", plate)):
    print(f" {name}: factor {fac:.6f}, B_ind {fac * chi * B_APPLIED * 1e6:.4f}"
          f" microtesla, shielding {-fac * chi * 1e6:.5f} ppm")
print(f" sphere, off-centre point (0.5, 0.3) R: factor {sphere_off:.6f}")
full = sphere_c * chi / (1 - sphere_c * chi)
print(" sphere, relative change by feedback of mean B_ind alone: "
      f"{full / (sphere_c * chi) - 1:.3e}")
print("PASS")
```

Running it gives:

```
speed of light c = 137.035999 a.u.
TEST CRYSTAL WITHOUT INVERSION (c^2 chi per area, a.u.)
 q = 0.25 (2pi/a): supercell energy  -0.01961775
 q = 0.25 (2pi/a): perturbation sum  -0.01961775
 q -> 0, q at    0 degrees to x:    -0.01995988
 q -> 0, q at   37 degrees to x:    -0.01995990
 q -> 0, q at   90 degrees to x:    -0.01995989
ISOLATED GAUSSIAN WELLS (c^2 chi per area, a.u.)
 depth 4.0 hartree, width 1 bohr, spacing 6.0 bohr
 small-q crystal formula -0.0095611
 atom in uniform field   -0.0095587
CUBIC COSINE CRYSTAL
 lattice constant a = 6.0 bohr, amplitude 0.5 hartree
 2pi/a = 1.047198 1/bohr
 band gap = 0.43552 hartree
 density n = 0.00925926 1/bohr^3
 S(0)      = -0.00462963 1/bohr^3
 q = 0.20 (2pi/a): chi(q) = -2.124507e-07 (Gaussian)
 q = 0.10 (2pi/a): chi(q) = -2.144177e-07 (Gaussian)
 q = 0.05 (2pi/a): chi(q) = -2.149119e-07 (Gaussian)
 q -> 0:            chi    = -2.150768e-07 (Gaussian)
 error ratio, q = 0.10 to q = 0.05: 3.996
 chi in SI = -2.70273e-06
 slab, energy per added cell: chi = -2.150795e-07
 slab, surface current:       chi = -2.150783e-07
COARSE MESH, 2 k points per direction in the plane (Gaussian chi)
 second difference, q = 0.02 (2pi/a): -2.2629e-07
 form with n,       q = 0.02 (2pi/a): 4.1270e-05
 form with n,       q = 0.04 (2pi/a): 1.0148e-05
SHAPE: field at centre / M, and induced field at B = 10 T
 8 pi/3 = 8.377580, 4 pi = 12.566371
 sphere: factor 8.377580, B_ind -18.0182 microtesla, shielding 1.80182 ppm
 needle, axis ratio 100: factor 12.560968, B_ind -27.0157 microtesla, shielding 2.70157 ppm
 plate, axis ratio 0.01: factor 0.194908, B_ind -0.4192 microtesla, shielding 0.04192 ppm
 sphere, off-centre point (0.5, 0.3) R: factor 8.377580
 sphere, relative change by feedback of mean B_ind alone: -1.802e-06
PASS
```
